# Energy, force and stress fitting as maximum likelihood, part 1

(Sections cited here and not found follow in the second part.)

## Weights as inverse noise variances

Before an interatomic potential can be fitted to electronic-structure data, someone has to decide how much an energy error in a 108-atom cell should count against one in a 4-atom cell, and how much either should count against a force or stress error. The decision fixes which errors the fit reduces and which it tolerates. It cannot be avoided by giving every squared error the same weight, because energies, forces and stresses have different units, and changing the unit of one of them would change the fitted potential. A statistical model of the errors supplies the missing scales.

Let cell \(k\) contain \(N_k\) atoms in volume \(V_k\). Its reference data are the total energy \(E_k\), the \(3N_k\) force components \(F_{ki}\), and the stress

\[
S_{k,ab}=\frac{1}{V_k}\frac{\partial E_k}{\partial\varepsilon_{ab}},
\]

where the strain \(\varepsilon\) moves every point \(\mathbf x\) to \((1+\varepsilon)\mathbf x\), and the derivative is taken at zero strain. With this sign the pressure is minus one third of the trace of \(S\). The tensor is symmetric, so it supplies six data. A sum of squares over all nine entries would count each shear component twice, which amounts to halving its variance.

Number all the data by one index \(m\), and let \(f_m(\theta)\) be the prediction of the potential with parameters \(\theta\). The statistical model is

\[
y_m=f_m(\theta)+\eta_m ,
\]

with independent Gaussian errors \(\eta_m\) of zero mean and known variance \(\sigma_m^2\). A reference calculation is largely deterministic: repeated with the same settings, it returns nearly the same number. The term \(\eta_m\) therefore stands for the numerical scatter from one structure to another, together with whatever the potential cannot represent. Treating this mixture as independent noise is an assumption.

The probability density of one datum is

\[
p(y_m|\theta)=\frac{1}{\sqrt{2\pi}\,\sigma_m}\exp\!\left[-\frac{r_m^2}{2\sigma_m^2}\right],\qquad r_m=y_m-f_m(\theta).
\]

Independence makes the joint density \(L\) the product of these factors. Taking minus its logarithm turns the product into a sum:

\[
-\ln L=\sum_m\left[\frac{r_m^2}{2\sigma_m^2}+\ln\sigma_m+\tfrac12\ln 2\pi\right].
\]

When the variances are known, the last two terms do not depend on \(\theta\). Maximising the likelihood is then the same as minimising

\[
\Phi(\theta)=\frac12\sum_m w_m r_m^2,\qquad w_m=\frac1{\sigma_m^2}.
\]

The weights are inverse noise variances. Each term is a squared error measured in units of its expected size, so energies, forces and stresses may be added. The argument also runs backwards: a least-squares loss with positive weights \(w_m\) has the same minimum as the likelihood for independent Gaussian noise with variances \(\tau/w_m\), for any common constant \(\tau>0\). Choosing weights is thus equivalent to stating relative noise levels.

The constant \(\tau\) drops out of the best-fit parameters because it multiplies the whole loss. It does not drop out of their error bars, which follow from the curvature of \(\Phi\). It also matters if a penalty on \(\theta\) is added, since \(\tau\) then sets the balance between data and penalty.

To see what the weights do, take a potential that is linear in its parameters, \(f=A\theta\). Row \(m\) of \(A\), written as a column vector \(a_m\), holds the derivatives of prediction \(m\) with respect to the \(P\) parameters. Let \(W\) be the diagonal matrix of the weights. Setting the derivative of \(\Phi\) with respect to \(\theta_p\) to zero gives

\[
-\sum_m w_mA_{mp}\Big(y_m-\sum_qA_{mq}\theta_q\Big)=0 ,
\]

or, in matrix form,

\[
J\hat\theta=A^{\mathsf T}Wy,\qquad J=A^{\mathsf T}WA=\sum_m\frac{a_ma_m^{\mathsf T}}{\sigma_m^2}.
\]

If the columns of \(A\) are linearly independent, \(J\) can be inverted and \(\hat\theta=Gy\) with \(G=J^{-1}A^{\mathsf T}W\). The matrix \(J\) is the information matrix. It is a sum over data, so the contribution of each energy, force or stress can be identified.

Because \(GA=J^{-1}J=1\), inserting \(y=A\theta+\eta\) gives \(\hat\theta-\theta=G\eta\). With \(\Sigma\) the true noise covariance, the parameter covariance is

\[
\operatorname{Cov}\hat\theta=G\Sigma G^{\mathsf T}.
\]

This holds for any chosen weights. For the correct ones, \(W=\Sigma^{-1}\), it reduces to

\[
J^{-1}A^{\mathsf T}W\,\Sigma\,WAJ^{-1}=J^{-1}(A^{\mathsf T}WA)J^{-1}=J^{-1}.
\]

No other weights do better. Let \(G'=G+D\) be another linear estimator that returns the true parameters from noise-free data. Then \(G'A=1\), and hence \(DA=0\). With \(G\) built from the correct weights, the cross term in its covariance is

\[
D\Sigma G^{\mathsf T}=D\Sigma WAJ^{-1}=DAJ^{-1}=0,
\]

so that

\[
G'\Sigma G'^{\mathsf T}=J^{-1}+D\Sigma D^{\mathsf T}.
\]

The added matrix has no negative eigenvalue. Wrong weights therefore leave the estimate unbiased in this model but cannot reduce its scatter. This argument uses the covariance of the noise and not its Gaussian shape. For a potential that is nonlinear in \(\theta\), \(A\) becomes the matrix of derivatives at the fit, and the covariance formulas hold to leading order in small parameter errors.

Model misfit sets a limit to these statements. If the data contain a systematic part \(b\) that the potential cannot represent, then \(\hat\theta-\theta=G(b+\eta)\), and the mean estimate is displaced by \(Gb\). The covariance does not show this displacement, which itself depends on the weights. If the errors are random but correlated, with covariance matrix \(C\), the sum of weighted squares is replaced by \(r^{\mathsf T}C^{-1}r\).

A weight has units, so its numerical size does not measure influence. A dimensionless measure is the response of a fitted value to its own datum. The fitted values are \(A\hat\theta=Hy\) with \(H=AG\), and therefore

\[
h_m=\frac{\partial(A\hat\theta)_m}{\partial y_m}=H_{mm}=\frac{a_m^{\mathsf T}J^{-1}a_m}{\sigma_m^2}.
\]

This is the leverage of datum \(m\). The leverages add up to \(\operatorname{tr}(AG)=\operatorname{tr}(GA)=P\), so the data share a fixed total equal to the number of parameters.

A pair potential makes all this concrete. For \(r<r_c\) take

\[
\varphi(r)=\sum_{p=3,5,7}\theta_p\left(1-\frac r{r_c}\right)^p,
\]

and take zero beyond \(r_c=9\) bohr. The energy is \(E=\frac12\sum_{ij}\varphi(d_{ij})\), where \(j\) runs over atoms and their periodic images, and \(\mathbf d_{ij}\) points from \(i\) to \(j\). Moving atom \(i\) changes each of its distances by \(\partial d_{ij}/\partial\mathbf r_i=-\mathbf d_{ij}/d_{ij}\). Every bond appears twice in the double sum, which cancels the factor one half, and so

\[
\mathbf F_i=-\frac{\partial E}{\partial\mathbf r_i}=\sum_j\varphi'(d_{ij})\frac{\mathbf d_{ij}}{d_{ij}}.
\]

Under strain, \(\partial d/\partial\varepsilon_{ab}=d_ad_b/d\), and hence

\[
S_{ab}=\frac1{2V}\sum_{ij}\varphi'(d_{ij})\frac{d_{ij,a}d_{ij,b}}{d_{ij}}.
\]

Energy, forces and stress are all linear in the same three parameters, which is why they can be fitted together. The numerical check compares these force and stress expressions with finite differences of the energy.

The training set is synthetic. It has 12, 8 and 4 strained and rattled face-centred cubic cells of 4, 32 and 108 atoms, with a lattice parameter of 8 bohr before distortion. This gives 24 energies, 2208 force components and 144 stress components. The chosen noise is \(5\times10^{-4}\) hartree/bohr for forces, \(10^{-5}\) hartree/bohr³ for stresses, and \(s\sqrt N\) with \(s=5\times10^{-4}\) hartree for total energies. A 4-atom energy then has

\[
\sigma_E=5\times10^{-4}\sqrt4=10^{-3}\ \text{hartree},\qquad w_E=\frac1{(10^{-3})^2}=10^6\ \text{hartree}^{-2}.
\]

For 32 and 108 atoms the energy weights are \(1.25\times10^5\) and \(3.70\times10^4\) hartree\(^{-2}\). The force weight is \(4\times10^6\) bohr² hartree\(^{-2}\) and the stress weight is \(10^{10}\) bohr⁶ hartree\(^{-2}\).

The large stress weight does not make stress dominant. The total leverages of energies, forces and stresses are 1.03, 1.18 and 0.78, which add up to the three parameters. An average energy has leverage \(1.03/24=0.043\), and an average force component has \(1.183/2208=0.00054\). One energy thus carries about eighty times the influence of one force component, but there are 92 times as many force components.

The fit gives \(\theta=(-0.5997,\,1.995,\,10.017)\) hartree, with standard errors \((0.0012,\,0.014,\,0.038)\) hartree. The true values are \((-0.6,\,2,\,10)\) hartree, and each deviation is smaller than its standard error. The maximum found from values of the Gaussian log-density alone agrees with this weighted least-squares solution.

In practice the variances are often unknown. Group the data into classes \(c\), here energies, forces and stresses, and write \(\sigma_m=s_cu_m\). The factor \(u_m\) is an assumed size law and \(s_c\) is an unknown scale. With \(Q_c=\sum_{m\in c}r_m^2/u_m^2\) and \(n_c\) data in the class,

\[
-\ln L=\sum_c\left[\frac{Q_c}{2s_c^2}+n_c\ln s_c\right]+\text{terms free of }\theta\text{ and }s_c .
\]

Differentiation with respect to \(s_c\) gives \(-Q_c/s_c^3+n_c/s_c=0\), and therefore

\[
\hat s_c^2=\frac{Q_c}{n_c}.
\]

The logarithm is essential here. Without it, the loss would fall towards zero for any \(\theta\) as \(s_c\) is made larger, and it would have no minimum at finite noise. There is also a danger at the other end: if some \(\theta\) reproduces a whole class without error, then \(Q_c=0\) and \(n_c\ln s_c\) falls without limit as \(s_c\to0\). The likelihood then has no maximum, and the noise scale of that class must come from elsewhere.

The estimate \(\hat s_c^2\) is biased low, because the fit follows part of the noise. At known, correct weights the residual vector is \((1-H)\eta\). Both \(H\Sigma\) and \(H\Sigma H^{\mathsf T}\) equal \(AJ^{-1}A^{\mathsf T}\), so

\[
\operatorname{Cov}r=\Sigma-2AJ^{-1}A^{\mathsf T}+AJ^{-1}A^{\mathsf T}=\Sigma-AJ^{-1}A^{\mathsf T}.
\]

Its diagonal is \(\sigma_m^2(1-h_m)\). The expected sum of \(r_m^2/\sigma_m^2\) over a class is therefore \(n_c\) minus the leverage of that class. For the energies this is \(24-1.03=22.97\), and the mean over sampled noise is 22.96. For the forces the sampling error exceeds the leverage correction, so that comparison cannot resolve it.

Applied to the single synthetic data set, the likelihood returns \(s=6.0\times10^{-4}\) hartree, a force noise of \(5.06\times10^{-4}\) hartree/bohr and a stress noise of \(1.04\times10^{-5}\) hartree/bohr³. The first is 20% above the true value. The square of a standard normal variable has variance 2, so \(\hat s_c^2\) has relative scatter \(\sqrt{2/n_c}\) and \(\hat s_c\) has half of that, \(1/\sqrt{2n_c}\). For 24 energies this is 14%, so the deviation is about 1.4 standard errors.

Reference forces whose sum over the cell is zero violate independence in a harmless way. For each Cartesian direction let their noise covariance be \(\sigma_F^2\Pi\), where \(\Pi=1-\mathbf1\mathbf1^{\mathsf T}/N\) removes the mean over atoms. This matrix has no inverse, because it gives no variance to a net force. On the allowed subspace its inverse is \(\Pi/\sigma_F^2\). The model forces also sum to zero, by translational invariance, so the residual obeys \(\Pi r=r\) and

\[
r^{\mathsf T}\frac{\Pi}{\sigma_F^2}r=\frac{r^{\mathsf T}r}{\sigma_F^2}.
\]

The force weight is unchanged. Only the count of independent force data, needed when \(\sigma_F\) is estimated, falls from \(3N\) to \(3(N-1)\) per cell.

Choosing least-squares weights is thus equivalent to stating relative noise levels, and leverage shows how much influence each energy, force or stress has on the fit. It remains to settle how the weights should depend on cell size.
